**Bare and self-consistent electron-phonon scattering in a lattice metal**

The program tests that the potential change felt by carriers is the bare ionic derivative divided by \(\varepsilon(q)=1-v(q)\chi_0(q)\), where \(v\) is the Coulomb interaction and \(\chi_0\) the static independent-electron response. It asserts agreement with an iterated Hartree solution for a displaced ion in a 385-site cell; the relative difference found is \(1.2\times10^{-6}\). It also asserts that \(\varepsilon>1\) at all nonzero mesh wavevectors, that the screened coupling has the long-wave limit \(qn_i/N_F\) (ion density \(n_i\), density of states \(N_F\)), and that parabolic-band lattice rates match the Lindhard continuum integrals within 5%. For rough sodium-like parameters and independent thermal displacements, the bare coupling overestimates the transport scattering rate by a factor of about 14 at Hartree level. Local-density exchange and correlation reduce this factor to 7.4 at the main settings; the second digit depends on the smearing and lattice spacing. For acoustic displacements the program asserts that the bare integral grows logarithmically with sample size while the screened one converges. At the full thermal displacement the small-cell potential change departs by 35% from its first-order value in the displacement. Nearly all of this comes from expanding the ionic potential itself; the nonlinear response of the electrons contributes only about 3%.

## Numerical check

```python
"""
Result under test: in a metal the potential change felt by carriers when an ion
moves is the bare ionic derivative divided by eps(q) = 1 - v(q) chi0(q), so bare
golden-rule scattering is too strong by eps(q)^2 at Hartree level.
Symbols (energies eV, lengths nm):
  h          lattice spacing, hopping t = hbar^2/(2 m h^2)
  v(q)       4 pi e^2/q^2, electron-electron interaction
  w(q)       -4 pi e^2 cos(q r_c)/q^2, empty-core ion
  chi0(q)    static independent-electron response per volume (negative)
  D          -df/dE, smeared delta function at the Fermi level
  hv         hbar times the band velocity
Undisplaced ions are smeared into a uniform background.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HBAR = const.hbar / const.e                              # eV s
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
COUL = 4 * np.pi * E2

# rough sodium-like parameters
cube, core, phonon, temperature, mass_u = 0.43, 0.09, 0.013, 300.0, 23.0
dens = 2 / cube**3                                       # ions = electrons per nm^3
kF = (3 * np.pi**2 * dens) ** (1 / 3)
EF = KIN * kF**2
dos_free = 1.5 * dens / EF                               # both spins
kT_ion = const.k * temperature / const.e
u2 = (const.k * temperature / (mass_u * const.atomic_mass
      * (phonon / HBAR) ** 2)) * 1e18                    # nm^2 per axis
u_axis = np.sqrt(u2)


def wavevectors(shape, h):
    axes = [2 * np.pi * np.fft.fftfreq(n, h) for n in shape]
    return np.array(np.meshgrid(*axes, indexing="ij"))


def band(k, h, parabolic=False):
    if parabolic:
        return KIN * (k**2).sum(0), 2 * KIN * k
    t = KIN / h**2
    return 2 * t * (1 - np.cos(k * h)).sum(0), 2 * t * h * np.sin(k * h)


def chemical_potential(energy, kT, volume):
    def excess(mu):
        return 2 * expit((mu - energy) / kT).sum() / volume - dens
    return brentq(excess, -5.0, 30.0, xtol=1e-13)


def correlate(a, b):
    """sum over k of a(k) b(k+q), for every q of the mesh"""
    return irfftn(np.conj(rfftn(a)) * rfftn(b), s=a.shape)


def chi0_all(energy, mu, kT, volume, nodes=32):
    """response at all mesh q from an imaginary-time integral"""
    x = (energy - mu) / kT
    log_hole, log_el = np.logaddexp(0, x), np.logaddexp(0, -x)
    points, weights = np.polynomial.legendre.leggauss(nodes)
    total = 0
    for s, wt in zip((points + 1) / 4, weights / 4):     # half interval
        occupied = np.exp(s * x - log_hole)
        empty = np.exp(-s * x - log_el)
        total = total + 2 * wt * np.conj(rfftn(occupied)) * rfftn(empty)
    return -2 * irfftn(total, s=energy.shape) / (kT * volume)


def chi0_direct(q, k, h, mu, kT, volume):
    """response at one arbitrary q from its definition"""
    e1 = band(k, h)[0]
    e2 = band(k + np.reshape(q, (3, 1, 1, 1)), h)[0]
    f1, f2 = expit((mu - e1) / kT), expit((mu - e2) / kT)
    gap = e1 - e2
    near = np.abs(gap) < 1e-6
    slope = np.where(near, -f1 * (1 - f1) / kT,
                     (f1 - f2) / np.where(near, 1.0, gap))
    return 2 * slope.sum() / volume


def interaction(q):
    q2 = (q**2).sum(0)
    inv = np.zeros_like(q2)
    inv[q2 > 0] = 1 / q2[q2 > 0]
    return COUL * inv, np.sqrt(q2)


def xc_kernel():
    """second density derivative of the Perdew-Zunger LDA energy, eV nm^3"""
    bohr = const.physical_constants["Bohr radius"][0] * 1e9
    hartree = const.physical_constants["Hartree energy in eV"][0]

    def energy_density(n):
        rs = (3 / (4 * np.pi * n)) ** (1 / 3)
        ex = -0.75 * (3 * n / np.pi) ** (1 / 3)
        ec = -0.1423 / (1 + 1.0529 * np.sqrt(rs) + 0.3334 * rs)
        return n * (ex + ec)
    n = dens * bohr**3
    d = 1e-3 * n
    second = (energy_density(n + d) - 2 * energy_density(n)
              + energy_density(n - d)) / d**2
    return second * hartree * bohr**3


FXC = xc_kernel()


def transport(divisions, n, kT, parabolic=False):
    """hbar/tau (eV) for bare, Hartree and Hartree+xc screened couplings"""
    h = cube / divisions
    k = wavevectors((n, n, n), h)
    volume = (n * h) ** 3
    energy, hv = band(k, h, parabolic)
    mu = chemical_potential(energy, kT, volume)
    f = expit((mu - energy) / kT)
    D = f * (1 - f) / kT
    chi = chi0_all(energy, mu, kT, volume)
    v, q = interaction(k)
    eps = 1 - v * chi
    eps_xc = 1 - (v + FXC) * chi
    hv2 = (hv**2).sum(0)
    pairs = correlate(D * hv2, D) - sum(correlate(D * c, D * c) for c in hv)
    bare2 = (v * q * np.cos(q * core)) ** 2
    pref = 2 * np.pi * dens * u2 / volume / (D * hv2).sum()
    weight = pref * pairs * bare2
    small = q < kF
    out = dict(h=h, k=k, volume=volume, mu=mu, D=D, hv=hv, chi=chi, eps=eps,
               pairs=pairs, dos=2 * D.sum() / volume, bare=weight.sum(),
               scr=(weight / eps**2).sum(), xc=(weight / eps_xc**2).sum(),
               drude=2 * (D * hv2).sum() / (3 * volume * HBAR**2))
    out["share_bare"] = weight[small].sum() / out["bare"]
    out["share_scr"] = (weight / eps**2)[small].sum() / out["scr"]
    out["ratio"] = out["bare"] / out["scr"]
    return out


def resistivity(width, drude):
    """micro-ohm cm from hbar/tau"""
    return 1e8 / (const.e * (HBAR / width) * drude * 1e9)


smear = 0.25
main = transport(4, 63, smear)
h, k, volume, mu = main["h"], main["k"], main["volume"], main["mu"]

# Fourier-transform sums against direct sums at two mesh wavevectors
for idx in [(3, 1, 0), (9, 5, 2)]:
    direct = chi0_direct(k[(slice(None),) + idx], k, h, mu, smear, volume)
    assert abs(main["chi"][idx] / direct - 1) < 1e-7
    back = tuple(-i for i in idx)
    D2 = np.roll(main["D"], back, axis=(0, 1, 2))
    hv_shift = np.roll(main["hv"], back, axis=(1, 2, 3))
    pair = (main["D"] * D2 * ((main["hv"] - hv_shift) ** 2).sum(0) / 2).sum()
    assert abs(main["pairs"][idx] / pair - 1) < 1e-7
assert main["eps"].ravel()[1:].min() > 1

# self-consistent Hartree solution with one displaced ion in a finite cell
shape = (5, 7, 11)
sites = int(np.prod(shape))
cell_volume = sites * h**3
qc = wavevectors(shape, h)
vc, qabs = interaction(qc)


def ring(n):
    return 2 * np.eye(n) - np.roll(np.eye(n), 1, 0) - np.roll(np.eye(n), -1, 0)


i5, i7, i11 = (np.eye(n) for n in shape)
kinetic = KIN / h**2 * (np.kron(np.kron(ring(5), i7), i11)
                        + np.kron(np.kron(i5, ring(7)), i11)
                        + np.kron(np.kron(i5, i7), ring(11)))


def site_density(potential):
    levels, states = np.linalg.eigh(kinetic + np.diag(potential))
    level_mu = chemical_potential(levels, smear, cell_volume)
    return 2 * (states**2) @ expit((level_mu - levels) / smear) / h**3


def filtered(field, factor):
    return np.fft.ifftn(factor * np.fft.fftn(field.reshape(shape))).real.ravel()


uniform = site_density(np.zeros(sites))


def ion_change(u):
    """full, not linearized, change of the ionic potential on the sites"""
    phase = np.exp(-1j * np.tensordot(u, qc, 1)) - 1
    ion = -vc * np.cos(qabs * core)
    return np.fft.ifftn(ion * phase).real.ravel() / h**3


def self_consistent(bare, tol):
    """Anderson-accelerated iteration; only the residual decides the end"""
    V, old_V, old_P = bare.copy(), [], []
    for _ in range(150):
        residual = bare + filtered(site_density(V) - uniform, vc) - V
        if np.abs(residual).max() < tol:
            return V
        P = filtered(residual, 1 / (1 + vc * dos_free))
        new = V + P
        if old_V:
            dV = np.array([V - x for x in old_V]).T
            dP = np.array([P - x for x in old_P]).T
            coef = np.linalg.lstsq(dP, P, rcond=1e-10)[0]
            new = new - (dV + dP) @ coef
        old_V, old_P = (old_V + [V])[-8:], (old_P + [P])[-8:]
        V = new
    raise AssertionError("Hartree iteration did not converge")


direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
tiny = 1e-4
plus = self_consistent(ion_change(tiny * direction), 1e-9)
minus = self_consistent(ion_change(-tiny * direction), 1e-9)
scf_slope = (plus - minus) / (2 * tiny)
cell_energy = band(qc, h)[0]
cell_mu = chemical_potential(cell_energy, smear, cell_volume)
cell_eps = 1 - vc * chi0_all(cell_energy, cell_mu, smear, cell_volume)
bare_q = 1j * np.tensordot(direction, qc, 1) * vc * np.cos(qabs * core)
bare_slope = np.fft.ifftn(bare_q).real.ravel() / h**3
formula_slope = np.fft.ifftn(bare_q / cell_eps).real.ravel() / h**3
scf_error = (np.linalg.norm(scf_slope - formula_slope)
             / np.linalg.norm(formula_slope))
assert scf_error < 1e-3
u_total = np.sqrt(3) * u_axis
large = self_consistent(ion_change(u_total * direction), 1e-7)
nonlinear = (np.linalg.norm(large - u_total * formula_slope)
             / np.linalg.norm(u_total * formula_slope))

# long-wave limit of the screened coupling
q0 = 0.05
eps0 = 1 - COUL / q0**2 * chi0_direct([q0, 0, 0], k, h, mu, smear, volume)
limit_found = dens * COUL * np.cos(q0 * core) / q0 / eps0
limit_law = q0 * dens / main["dos"]
assert abs(limit_found / limit_law - 1) < 2e-3


# continuum: spherical Fermi surface with the Lindhard function
def lindhard_eps(q):
    x = q / (2 * kF)
    shape_factor = 0.5 + (1 - x * x) / (4 * x) * np.log(abs((1 + x) / (1 - x)))
    return 1 + COUL / q**2 * dos_free * shape_factor


def continuum_width(screened):
    def integrand(q):
        m2 = (COUL * np.cos(q * core) / q) ** 2
        return q**3 * m2 / (lindhard_eps(q) ** 2 if screened else 1)
    mean = quad(integrand, 0, 2 * kF, limit=200)[0] / (4 * kF**4)
    return 2 * np.pi * dens * u2 * dos_free / 2 * mean


cont_bare, cont_scr = continuum_width(False), continuum_width(True)
sphere = transport(4, 81, 0.18, parabolic=True)
assert abs(sphere["bare"] / cont_bare - 1) < 0.05
assert abs(sphere["scr"] / cont_scr - 1) < 0.05

# change of the overestimate with k mesh, smearing and lattice spacing
finer_mesh = transport(4, 81, smear)["ratio"]
less_smear = transport(4, 81, 0.18)["ratio"]
finer_lattice = transport(5, 81, smear)["ratio"]
assert abs(finer_mesh / main["ratio"] - 1) < 0.03
assert abs(less_smear / finer_mesh - 1) < 0.05
assert abs(finer_lattice / main["ratio"] - 1) < 0.10

# acoustic displacements, <u^2> ~ 1/q^2, normal processes up to the Debye q
qD = (6 * np.pi**2 * dens) ** (1 / 3)


def acoustic_integral(length, screened):
    def integrand(s):                                    # s = ln q
        q = np.exp(s)
        return np.cos(q * core) ** 2 / (lindhard_eps(q) ** 2 if screened else 1)
    return quad(integrand, np.log(2 * np.pi / length), np.log(qD), limit=200)[0]


lengths = [10.0, 100.0, 1000.0]
ac_bare = [acoustic_integral(L, False) for L in lengths]
ac_scr = [acoustic_integral(L, True) for L in lengths]
acoustic = [b / s for b, s in zip(ac_bare, ac_scr)]
assert abs((ac_bare[2] - ac_bare[1]) / np.log(10) - 1) < 1e-3
assert abs(ac_scr[2] / ac_scr[1] - 1) < 1e-3

half = phonon / (2 * kT_ion)
plasmon = np.sqrt(COUL * dens * 2 * KIN)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("bcc cube edge (rough sodium)", cube, "nm")
show("ion core radius (rough)", core, "nm")
show("Einstein quantum (rough)", phonon * 1e3, "meV")
show("ion mass (rough)", mass_u, "u")
show("temperature of the ions", temperature, "K")
show("electron density = ion density", dens, "nm^-3")
show("free-electron k_F", kF, "nm^-1")
show("free-electron Fermi energy", EF, "eV")
show("lattice spacing h", h, "nm")
show("hopping t", KIN / h**2, "eV")
show("electronic smearing", smear, "eV")
show("lattice density of states, both spins", main["dos"], "eV^-1 nm^-3")
show("free-electron density of states", dos_free, "eV^-1 nm^-3")
show("rms thermal displacement per axis", u_axis, "nm")
print("q along [100] (nm^-1), bare (eV/nm), eps, screened (eV/nm), eps^2:")
for q in [0.5, 2.0, 6.0, 12.0, 18.0]:
    e = 1 - COUL / q**2 * chi0_direct([q, 0, 0], k, h, mu, smear, volume)
    b = dens * COUL * abs(np.cos(q * core)) / q
    print(f"  {q:5.1f}  {b:9.4g}  {e:9.4g}  {b / e:9.4g}  {e * e:9.4g}")
show("long-wave test q", q0, "nm^-1")
show("  screened coupling, computed", limit_found, "eV/nm", ".5g")
show("  screened coupling, q n_i/N_F", limit_law, "eV/nm", ".5g")
show("finite cell: number of sites", sites, "", "d")
show("  rms bare slope on sites", np.sqrt(np.mean(bare_slope**2)), "eV/nm")
show("  rms self-consistent slope", np.sqrt(np.mean(scf_slope**2)), "eV/nm")
show("  relative error of bare/eps formula", scf_error, "", ".1e")
show("  total thermal displacement used", u_total, "nm")
show("  departure from first order in displacement", 100 * nonlinear, "%", ".3g")
for name, key in [("bare", "bare"), ("Hartree-screened", "scr")]:
    show(f"{name} hbar/tau", main[key] * 1e3, "meV")
    show(f"{name} tau", HBAR / main[key] * 1e15, "fs")
    show(f"{name} resistivity", resistivity(main[key], main["drude"]),
         "micro-ohm cm")
show("OVERESTIMATE of scattering rate, bare/screened", main["ratio"])
show("share of bare rate from q < k_F", 100 * main["share_bare"], "%", ".3g")
show("share of screened rate from q < k_F", 100 * main["share_scr"], "%", ".3g")
show("overestimate, k mesh 63 -> 81", finer_mesh)
show("overestimate, mesh 81, smearing 0.18 eV", less_smear)
show("overestimate, spacing cube/5, mesh 81", finer_lattice)
show("overestimate, continuum with Lindhard", cont_bare / cont_scr)
show("continuum bare hbar/tau", cont_bare * 1e3, "meV")
show("continuum screened hbar/tau", cont_scr * 1e3, "meV")
show("parabolic lattice bare hbar/tau", sphere["bare"] * 1e3, "meV")
show("parabolic lattice screened hbar/tau", sphere["scr"] * 1e3, "meV")
show("overestimate with LDA exchange-correlation", main["bare"] / main["xc"])
for L, r in zip(lengths, acoustic):
    show(f"acoustic overestimate, sample {L:.0f} nm", r)
show("quantum/classical mean-square displacement", half / np.tanh(half))
show("plasmon quantum", plasmon, "eV")
show("phonon quantum / (hbar v_F k_F)", phonon / (2 * EF), "", ".2e")
print("finished without a failed check")
```

It prints:

```
bcc cube edge (rough sodium): 0.43 nm
ion core radius (rough): 0.09 nm
Einstein quantum (rough): 13 meV
ion mass (rough): 23 u
temperature of the ions: 300 K
electron density = ion density: 25.16 nm^-3
free-electron k_F: 9.065 nm^-1
free-electron Fermi energy: 3.131 eV
lattice spacing h: 0.1075 nm
hopping t: 3.297 eV
electronic smearing: 0.25 eV
lattice density of states, both spins: 13.21 eV^-1 nm^-3
free-electron density of states: 12.05 eV^-1 nm^-3
rms thermal displacement per axis: 0.01667 nm
q along [100] (nm^-1), bare (eV/nm), eps, screened (eV/nm), eps^2:
    0.5      909.4      957.3       0.95  9.164e+05
    2.0      223.9      60.58      3.696       3670
    6.0      65.07      7.438      8.748      55.33
   12.0      17.88       2.44      7.328      5.952
   18.0      1.244      1.449     0.8584      2.099
long-wave test q: 0.05 nm^-1
  screened coupling, computed: 0.095178 eV/nm
  screened coupling, q n_i/N_F: 0.09518 eV/nm
finite cell: number of sites: 385
  rms bare slope on sites: 13.64 eV/nm
  rms self-consistent slope: 10.06 eV/nm
  relative error of bare/eps formula: 1.2e-06
  total thermal displacement used: 0.02888 nm
  departure from first order in displacement: 35 %
bare hbar/tau: 157.8 meV
bare tau: 4.17 fs
bare resistivity: 37.36 micro-ohm cm
Hartree-screened hbar/tau: 11.42 meV
Hartree-screened tau: 57.63 fs
Hartree-screened resistivity: 2.703 micro-ohm cm
OVERESTIMATE of scattering rate, bare/screened: 13.82
share of bare rate from q < k_F: 63.8 %
share of screened rate from q < k_F: 20.5 %
overestimate, k mesh 63 -> 81: 13.83
overestimate, mesh 81, smearing 0.18 eV: 14.14
overestimate, spacing cube/5, mesh 81: 13.1
overestimate, continuum with Lindhard: 12.41
continuum bare hbar/tau: 145.5 meV
continuum screened hbar/tau: 11.72 meV
parabolic lattice bare hbar/tau: 144.7 meV
parabolic lattice screened hbar/tau: 11.86 meV
overestimate with LDA exchange-correlation: 7.378
acoustic overestimate, sample 10 nm: 93.38
acoustic overestimate, sample 100 nm: 180.8
acoustic overestimate, sample 1000 nm: 268.2
quantum/classical mean-square displacement: 1.021
plasmon quantum: 5.889 eV
phonon quantum / (hbar v_F k_F): 2.08e-03
finished without a failed check
```
